# Radiative Heat Flux Across a Vacuum Gap: Propagating and Evanescent Transmission: a program that tests the result

```python
"""Radiative heat flux between two parallel half-spaces across a vacuum gap.

Result under test:
  q = int dw/(2 pi) [Theta(T1)-Theta(T2)] sum_pol int k dk/(2 pi) tau
  propagating: tau = (1-|r1|^2)(1-|r2|^2)/|1-r1 r2 exp(2 i kz gap)|^2
  evanescent:  tau = 4 Im r1 Im r2 exp(-2 kappa gap)
                     / |1-r1 r2 exp(-2 kappa gap)|^2
w: angular frequency; k: in-plane wavenumber; kz = i kappa when k > w/c;
r1, r2: reflection coefficients seen from the gap; eps: relative permittivity;
Theta: mean thermal energy of an oscillator without zero-point energy.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import spence

C, HBAR, KB = const.c, const.hbar, const.k
PER_CM = 2 * np.pi * C * 100.0      # rad/s for one cm^-1


def fresnel(eps, kz_gap, kz_medium):
    r_s = (kz_gap - kz_medium) / (kz_gap + kz_medium)
    r_p = (eps * kz_gap - kz_medium) / (eps * kz_gap + kz_medium)
    return r_s, r_p


def tau_formula(r1, r2, kz, gap, propagating):
    trip = np.exp(2j * kz * gap)
    cavity = np.abs(1 - r1 * r2 * trip) ** 2
    if propagating:
        return (1 - np.abs(r1) ** 2) * (1 - np.abs(r2) ** 2) / cavity
    return 4 * r1.imag * r2.imag * trip.real / cavity


# ---- Fluctuation-dissipation: explicit bath against the response function ----
# Units hbar = mass = oscillator frequency = 1.
damping, kt = 0.5, 0.2
n_bath, cutoff = 1200, 60.0
spacing = cutoff / n_bath
w_bath = (np.arange(n_bath) + 0.5) * spacing
coupling = w_bath * np.sqrt(2 * damping * spacing / np.pi)
stiffness = np.diag(np.concatenate(
    ([1 + np.sum(coupling ** 2 / w_bath ** 2)], w_bath ** 2)))
stiffness[0, 1:] = stiffness[1:, 0] = -coupling
squares, modes = np.linalg.eigh(stiffness)
w_modes = np.sqrt(squares)
x2_modes = np.sum(modes[0] ** 2 / (2 * w_modes * np.tanh(w_modes / (2 * kt))))


def fdt_integrand(w):
    chi = 1 / (1 - w * w - 1j * damping * w)
    return chi.imag / np.tanh(w / (2 * kt)) / np.pi


x2_fdt = (quad(fdt_integrand, 1e-9, 10, limit=200)[0]
          + quad(fdt_integrand, 10, np.inf)[0])
# The finite bath cutoff changes the effective mass by about half a percent.
assert abs(x2_modes / x2_fdt - 1) < 0.01
assert abs(x2_fdt / kt - 1) > 0.2   # the classical value would fail here


# ---- Transmission from current sheets inside the emitter ----
DEPTH_X, DEPTH_W = np.polynomial.legendre.leggauss(40)


def tau_from_sources(eps_emit, eps_recv, k, gap, pol):
    """Boundary matching in units w = c = eps0 = mu0 = 1.

    The field is E_y for pol 's' and H_y for pol 'p'.  Unknown amplitudes:
    below the sheet, up and down above it, up and down in the gap, receiver.
    """
    k1 = np.sqrt(eps_emit - k * k + 0j)
    k2 = np.sqrt(eps_recv - k * k + 0j)
    k0 = np.sqrt(1 - k * k + 0j)
    f1, f2 = (1, 1) if pol == 's' else (1 / eps_emit, 1 / eps_recv)
    # Jumps of the field and of its normal derivative at a unit sheet.
    jumps = [(0, -1j)] if pol == 's' else [(-1, 0), (0, 1j * k)]
    depths = 20 * (DEPTH_X + 1) / (2 * k1.imag)
    weights = 20 * DEPTH_W / (2 * k1.imag)
    g = np.exp(1j * k0 * gap)
    total = 0.0
    for depth, weight in zip(depths, weights):
        e = np.exp(1j * k1 * depth)
        matrix = np.array([
            [-1, 1, e, 0, 0, 0],
            [1j * k1, 1j * k1, -1j * k1 * e, 0, 0, 0],
            [0, e, 1, -1, -g, 0],
            [0, f1 * k1 * e, -f1 * k1, -k0, k0 * g, 0],
            [0, 0, 0, g, 1, -1],
            [0, 0, 0, k0 * g, -k0, -f2 * k2]], dtype=complex)
        rhs = np.zeros((6, len(jumps)), dtype=complex)
        for column, (value, slope) in enumerate(jumps):
            rhs[0, column], rhs[1, column] = value, slope
        received = np.linalg.solve(matrix, rhs)[5]
        total += weight * (f2 * k2).real * np.sum(np.abs(received) ** 2)
    # Current spectrum 2 eps'' Theta; both signs of frequency are counted.
    return 2 * (2 * eps_emit.imag) * total


def tau_single(eps1, eps2, k, gap, pol):
    kz = np.sqrt(1 - k * k + 0j)
    index = 0 if pol == 's' else 1
    r1 = fresnel(eps1, kz, np.sqrt(eps1 - k * k + 0j))[index]
    r2 = fresnel(eps2, kz, np.sqrt(eps2 - k * k + 0j))[index]
    return tau_formula(r1, r2, kz, gap, k < 1), r1


rng = np.random.default_rng(7)
worst_source = worst_swap = 0.0
for case in range(30):
    ea = rng.uniform(-8, 8) + 1j * rng.uniform(0.1, 4)
    eb = rng.uniform(-8, 8) + 1j * rng.uniform(0.1, 4)
    k_case = rng.uniform(0.05, 0.95) if case % 2 else rng.uniform(1.05, 4)
    gap_case = rng.uniform(0.1, 2)
    for pol in 'sp':
        direct = tau_from_sources(ea, eb, k_case, gap_case, pol)
        swapped = tau_from_sources(eb, ea, k_case, gap_case, pol)
        closed = tau_single(ea, eb, k_case, gap_case, pol)[0]
        worst_source = max(worst_source, abs(direct / closed - 1))
        worst_swap = max(worst_swap, abs(direct / swapped - 1))
assert worst_source < 1e-6 and worst_swap < 1e-6

# Identities that keep every transmission at or below one.
a = rng.normal(size=200) + 1j * rng.normal(size=200)
b = rng.normal(size=200) + 1j * rng.normal(size=200)
assert np.allclose(abs(1 - a * b) ** 2 - (1 - abs(a) ** 2) * (1 - abs(b) ** 2),
                   abs(a - b.conj()) ** 2)
assert np.allclose(abs(1 - a * b) ** 2 - 4 * a.imag * b.imag,
                   abs(1 - a * b.conj()) ** 2)


# ---- Full flux ----
T_HOT, T_COLD = 400.0, 300.0
EPS_INF, NU_T, NU_L, NU_DAMP = 6.7, 790.0, 970.0, 5.0   # rough SiC values
CARRIER_MASS, MOBILITY = 0.35, 300.0                     # rough; m_e, cm2/Vs


def sic(w, shift=0.0, nu_damp=NU_DAMP, carriers_cm3=0.0):
    nu = w / PER_CM
    eps = EPS_INF * (((NU_L + shift) ** 2 - nu ** 2 - 1j * nu_damp * nu)
                     / ((NU_T + shift) ** 2 - nu ** 2 - 1j * nu_damp * nu))
    mass = CARRIER_MASS * const.m_e
    plasma2 = carriers_cm3 * 1e6 * const.e ** 2 / (const.epsilon_0 * mass)
    rate = const.e / (mass * MOBILITY * 1e-4)
    return eps - plasma2 / (w * (w + 1j * rate))


def frequency_grid(m=1):
    nu = np.concatenate((
        np.geomspace(0.02, 100, 120 * m, endpoint=False),
        np.linspace(100, 760, 130 * m, endpoint=False),
        np.linspace(760, 1000, 360 * m, endpoint=False),
        np.linspace(1000, 5000, 130 * m)))
    return nu * PER_CM


def theta_difference(w):
    return HBAR * w * (1 / np.expm1(HBAR * w / (KB * T_HOT))
                       - 1 / np.expm1(HBAR * w / (KB * T_COLD)))


def flux_spectrum(gap, eps1_of, eps2_of, w, n_evan=500, n_prop=200):
    """Rows: s propagating, p propagating, s evanescent, p evanescent."""
    vac = w[:, None] / C
    eps1, eps2 = eps1_of(w)[:, None], eps2_of(w)[:, None]
    x, weight = np.polynomial.legendre.leggauss(n_prop)
    u = (x + 1) / 2
    low, high = np.log(1e-3 * vac), np.log(25 / gap)
    kappa = np.exp(low + (high - low) * np.linspace(0, 1, n_evan))
    step = (high - low) / (n_evan - 1)
    rows = []
    for kz, measure, prop in (
            (vac * u + 0j, vac ** 2 * u * weight / 2, True),
            (1j * kappa, kappa ** 2 * step, False)):
        r1 = fresnel(eps1, kz, np.sqrt((eps1 - 1) * vac ** 2 + kz ** 2))
        r2 = fresnel(eps2, kz, np.sqrt((eps2 - 1) * vac ** 2 + kz ** 2))
        for pol in (0, 1):
            tau = tau_formula(r1[pol], r2[pol], kz, gap, prop)
            rows.append(np.sum(tau * measure, axis=1))
    return np.array(rows) * theta_difference(w) / (2 * np.pi) ** 2


def integrate(values, w):
    return np.sum((values[..., 1:] + values[..., :-1]) / 2 * np.diff(w), axis=-1)


W = frequency_grid()
NU = W / PER_CM


def parts(gap, eps1_of=sic, eps2_of=sic):
    return integrate(flux_spectrum(gap, eps1_of, eps2_of, W), W)


# Weakly absorbing, almost unreflecting bodies must give the blackbody flux.
black = const.sigma * (T_HOT ** 4 - T_COLD ** 4)
q_matched = parts(1e-5, *(2 * [lambda w: np.full(w.shape, 1 + 1e-3j)])).sum()
assert abs(q_matched / black - 1) < 0.01

# Grid refinement, at the example gap and at a wide gap.
GAP = 100e-9
spectrum = flux_spectrum(GAP, sic, sic, W)
main = integrate(spectrum, W)
q_main = main.sum()
wide = parts(10e-6)
W2 = frequency_grid(2)
refinement = []
for gap, coarse in ((GAP, q_main), (10e-6, wide.sum())):
    fine = integrate(flux_spectrum(gap, sic, sic, W2, 1000, 400), W2).sum()
    refinement.append(abs(coarse / fine - 1))
assert max(refinement) < 0.01

# Small-gap limit from the dilogarithm, against the full integral at 5 nm.
r_static = (sic(W) - 1) / (sic(W) + 1)
z = r_static ** 2
k_integral = r_static.imag ** 2 / z.imag * spence(1 - z).imag / (2 * np.pi)
static_coefficient = integrate(k_integral * theta_difference(W), W) / (2 * np.pi)
small_gap = 5e-9
p_small = parts(small_gap)[3]
ratio_small = p_small * small_gap ** 2 / static_coefficient
assert abs(ratio_small - 1) < 0.01

# The near-field peak sits at the surface phonon polariton, Re eps = -1.
nu_surface = np.sqrt((EPS_INF * NU_L ** 2 + NU_T ** 2) / (EPS_INF + 1))
nu_peak = NU[np.argmax(spectrum[3])]
assert abs(nu_peak - nu_surface) < NU_DAMP
band = (NU >= NU_T) & (NU <= NU_L)
band_share = integrate(spectrum[3][band], W[band]) / main[3]

# Control: same background permittivity without the lattice resonance.
no_phonon = parts(GAP, *(2 * [lambda w: np.full(w.shape, EPS_INF + 0.01j)]))
assert no_phonon.sum() < EPS_INF * black
assert no_phonon.sum() < q_main

# ---- Effects left out of the model, for the example's own numbers ----
q_detuned = parts(GAP, lambda w: sic(w, shift=-2.0), sic).sum()
q_damped = parts(GAP, *(2 * [lambda w: sic(w, nu_damp=2 * NU_DAMP)])).sum()
q_doped = {n: parts(GAP, *(2 * [lambda w, n=n: sic(w, carriers_cm3=n)])).sum()
           for n in (1e15, 1e17)}
q_uneven = (parts(0.9 * GAP).sum() + parts(1.1 * GAP).sum()) / 2
t_mean = (T_HOT + T_COLD) / 2
gas_per_torr = (3 * const.torr * (T_HOT - T_COLD)
                * np.sqrt(KB / (2 * np.pi * 28 * const.atomic_mass * t_mean)))
wafer, conductivity = 0.5e-3, 300.0
leak = np.exp(-2 * np.sqrt(sic(W)).imag * W / C * wafer)
leak_total = integrate(spectrum.sum(axis=0) * leak, W) / q_main
leak_prop = integrate(spectrum[:2].sum(axis=0) * leak, W) / main[:2].sum()
wafer_drop = q_main * wafer / conductivity
dispersion_speed = 8e3
k_typical = 3 / GAP
dispersion_shift = ((dispersion_speed * k_typical) ** 2
                    / (2 * NU_L * PER_CM) / PER_CM)

# ---- Printed numbers ----
print(f"FDT test, <x^2> from normal modes: {x2_modes:.4f} (dimensionless)")
print(f"FDT test, <x^2> from response: {x2_fdt:.4f} (dimensionless)")
print(f"FDT test, classical <x^2>: {kt:.4f} (dimensionless)")
print(f"Worst relative error, sources vs tau: {worst_source:.1e}")
print(f"Worst relative error, exchange of bodies: {worst_swap:.1e}")
print(f"Temperatures: {T_HOT:.0f} K and {T_COLD:.0f} K")
print(f"SiC model: eps_inf {EPS_INF}, damping {NU_DAMP} cm^-1")
print(f"SiC model: TO {NU_T:.0f} cm^-1, LO {NU_L:.0f} cm^-1")
print(f"Blackbody net flux: {black:.1f} W/m2")
print(f"Flux of nearly matched bodies: {q_matched:.1f} W/m2")
for label, nu_mode, k_mode in (("propagating", 600.0, None),
                               ("evanescent", nu_surface, 2.7e7)):
    w_mode = nu_mode * PER_CM
    k_rel = 0.5 if k_mode is None else k_mode * C / w_mode
    eps_mode = complex(sic(w_mode))
    gap_rel = GAP * w_mode / C
    closed, r_mode = tau_single(eps_mode, eps_mode, k_rel, gap_rel, 'p')
    direct = tau_from_sources(eps_mode, eps_mode, k_rel, gap_rel, 'p')
    assert abs(direct / closed - 1) < 1e-5
    print(f"Mode p {label}: {nu_mode:.1f} cm^-1, k/(w/c) = {k_rel:.3f}")
    print(f"  eps = {eps_mode:.4f}, r = {r_mode:.4f}")
    print(f"  tau formula {closed:.6f}, from sources {direct:.6f}")
print("Flux in W/m2: s prop, p prop, s evan, p evan, total")
for gap in (10e-9, 30e-9, GAP, 1e-6, 10e-6):
    row = main if gap == GAP else wide if gap == 10e-6 else parts(gap)
    text = ", ".join(f"{value:.1f}" for value in row)
    print(f"  gap {gap * 1e9:.0f} nm: {text}, {row.sum():.1f}")
print(f"Total at 100 nm: {q_main / 1e4:.3f} W/cm2")
print(f"Total at 100 nm over blackbody: {q_main / black:.2f}")
print(f"Grid change at 100 nm, 10 um: {refinement[0]:.1e}, {refinement[1]:.1e}")
print(f"Small-gap law at 100 nm, p evan: {static_coefficient / GAP**2:.1f} W/m2")
print(f"Full p evan / small-gap law at 5 nm: {ratio_small:.5f}")
print(f"Surface polariton, Re eps = -1: {nu_surface:.1f} cm^-1")
print(f"Peak of p evanescent spectrum: {nu_peak:.1f} cm^-1")
print(f"Share of p evan flux between TO and LO: {100 * band_share:.1f} %")
print(f"Flux without lattice resonance: {no_phonon.sum():.1f} W/m2")
print(f"Hot plate phonons 2 cm^-1 lower: {q_detuned:.1f} W/m2")
print(f"Damping doubled in both plates: {q_damped:.1f} W/m2")
print(f"Carriers: mass {CARRIER_MASS} m_e, mobility {MOBILITY:.0f} cm2/Vs")
for density, value in q_doped.items():
    print(f"Flux with {density:.0e} cm^-3 carriers: {value:.1f} W/m2")
print(f"Half area at 90 nm, half at 110 nm: {q_uneven:.1f} W/m2")
print(f"Free-molecular N2 conduction at 1 Torr: {gas_per_torr:.0f} W/m2")
print(f"N2 pressure for 1 % of flux: {0.01 * q_main / gas_per_torr:.2e} Torr")
print(f"Wafer: {wafer * 1e3:.1f} mm, {conductivity:.0f} W/(m K)")
print(f"Flux share crossing wafer, total: {100 * leak_total:.1f} %")
print(f"Flux share crossing wafer, propagating: {100 * leak_prop:.1f} %")
print(f"Temperature drop in wafer: {wafer_drop:.4f} K")
print(f"Dispersion speed parameter: {dispersion_speed / 1e3:.0f} km/s")
print(f"Phonon shift at k = 3/gap: {dispersion_shift:.1e} cm^-1")
print("PASS")
```

Output:

```
FDT test, <x^2> from normal modes: 0.4628 (dimensionless)
FDT test, <x^2> from response: 0.4619 (dimensionless)
FDT test, classical <x^2>: 0.2000 (dimensionless)
Worst relative error, sources vs tau: 6.7e-14
Worst relative error, exchange of bodies: 1.8e-15
Temperatures: 400 K and 300 K
SiC model: eps_inf 6.7, damping 5.0 cm^-1
SiC model: TO 790 cm^-1, LO 970 cm^-1
Blackbody net flux: 992.3 W/m2
Flux of nearly matched bodies: 992.1 W/m2
Mode p propagating: 600.0 cm^-1, k/(w/c) = 0.500
  eps = 14.7359+0.0913j, r = 0.5406+0.0011j
  tau formula 0.997209, from sources 0.997209
Mode p evanescent: 948.6 cm^-1, k/(w/c) = 45.302
  eps = -0.9977+0.1324j, r = 0.6850+15.1054j
  tau formula 0.999719, from sources 0.999719
Flux in W/m2: s prop, p prop, s evan, p evan, total
  gap 10 nm: 424.5, 427.4, 4470.7, 1367756.5, 1373079.1
  gap 30 nm: 423.9, 427.2, 4237.5, 154265.1, 159353.6
  gap 100 nm: 419.3, 425.7, 3662.6, 15508.6, 20016.2
  gap 1000 nm: 267.8, 370.8, 963.4, 573.2, 2175.1
  gap 10000 nm: 213.3, 344.2, 7.4, 21.9, 586.8
Total at 100 nm: 2.002 W/cm2
Total at 100 nm over blackbody: 20.17
Grid change at 100 nm, 10 um: 3.8e-05, 3.0e-04
Small-gap law at 100 nm, p evan: 13645.7 W/m2
Full p evan / small-gap law at 5 nm: 1.00063
Surface polariton, Re eps = -1: 948.6 cm^-1
Peak of p evanescent spectrum: 948.7 cm^-1
Share of p evan flux between TO and LO: 87.5 %
Flux without lattice resonance: 5789.6 W/m2
Hot plate phonons 2 cm^-1 lower: 19369.6 W/m2
Damping doubled in both plates: 22731.4 W/m2
Carriers: mass 0.35 m_e, mobility 300 cm2/Vs
Flux with 1e+15 cm^-3 carriers: 20025.1 W/m2
Flux with 1e+17 cm^-3 carriers: 20894.7 W/m2
Half area at 90 nm, half at 110 nm: 20436.2 W/m2
Free-molecular N2 conduction at 1 Torr: 14697 W/m2
N2 pressure for 1 % of flux: 1.36e-02 Torr
Wafer: 0.5 mm, 300 W/(m K)
Flux share crossing wafer, total: 6.6 %
Flux share crossing wafer, propagating: 25.7 %
Temperature drop in wafer: 0.0334 K
Dispersion speed parameter: 8 km/s
Phonon shift at k = 3/gap: 8.4e-04 cm^-1
PASS
```
